The G0W0 plasmaron as an eigenstate of a truncated one-plasmon matrix

Comment on a manuscript claiming a bound hole–plasmon state in the electron gas

The manuscript solves the G0W0 Dyson equation of the unpolarised electron gas at k = 0 and rs = 4. Below the plasmon emission edge it finds a second root with ImΣ = 0 and a weight near 0.4. It argues that an undamped pole of G with positive weight is an eigenstate of the system with one electron removed, and concludes that this plasmaron, about 1.6 ωp below the quasiparticle, is a real excitation. I have repeated the calculation and examined the inference. Units are Hartree, T = 0, ε_q = q²/2, and ω is measured from the free band bottom. The program printed after this comment supplies every number except the continuum value of f in section 4 and the estimate made from it.

1. The root exists

The screened interaction and the free propagator have the time-ordered forms

W_c(q,ν) = ∫₀^∞ dν′ B(q,ν′) [1/(ν−ν′+i0) − 1/(ν+ν′−i0)],  B = (4π/q²)(1/π) Im[−1/ε]
G0(q,ω) = n_q/(ω−ε_q−i0) + (1−n_q)/(ω−ε_q+i0)

In Σc(0,ω) = i∫d³q/(2π)³ ∫dν/(2π) G0(q,ω−ν) W_c(q,ν), only products with poles on opposite sides of the real ν axis survive. The empty-state part of G0 has its pole above the axis and pairs with the first term of W_c; closing below gives (i/2π)(−2πi) = 1 times 1/(ω−ε_q−ν′). The occupied part has its pole below and pairs with the second term; closing above gives (i/2π)(2πi)(−1) = 1 times 1/(ω−ε_q+ν′). Hence

Σc(0,ω) = ∫de β(e)/(ω−e),  β ≥ 0,

with a hole branch at e = ε_q − ν′ (q < kF) and a particle branch at e = ε_q + ν′ (q > kF). The measure is d³q/(2π)³ · 4π/q² = (2/π)dq.

The manuscript shifts the energy so that the Fermi levels of G0 and G agree:

ω = E_s + Σc(0,ω),  E_s = Σx(0) − Δ,  Δ = Σx(kF) + Σc(kF,εF)

Exchange is −(2/π)∫dq times the fraction of directions with |k+q| < kF. At k = 0 the fraction is 1 for q < kF, so Σx(0) = −2kF/π. At k = kF the condition is cos θ < −q/2kF, the fraction is (1−q/2kF)/2 for q < 2kF, its integral is kF/2, and Σx(kF) = −kF/π.

In the plasmon-pole model, 1/ε − 1 = ωp²/(ν²−ω_q²) = (ωp²/2ω_q)[1/(ν−ω_q) − 1/(ν+ω_q)] with ω_q² = ωp² + kF²q²/3 + q⁴/4. Then, with Ω_q = ω_q − q²/2,

Σ_h(ω) = (ωp²/π) ∫₀^kF dq / [ω_q(ω+Ω_q)],  Σ_p(ω) = (ωp²/π) ∫_kF^∞ dq / [ω_q(ω−q²/2−ω_q)]

For Δ, set x = ε_{k+q} − εF = q²/2 + kF q cos θ. Both branches give −sgn(x)/(ω_q+|x|), whose antiderivative in x is −ln(ω_q+|x|), so the angular average yields

Σc(kF,εF) = −(ωp²/π) ∫₀^∞ dq ln[(ω_q+q²/2+qkF)/(ω_q+|q²/2−qkF|)] / (2kF q ω_q)

With y = q², dΩ/dy = (kF²/3 + y/2)/(2ω_q) − 1/2. This is negative when (kF²/3 + y/2)² < ωp² + kF²y/3 + y²/4, that is when ωp > kF²/3 = 2εF/3. At rs = 4, ωp/εF = 1.881, so the hole band runs from −ωp = −0.21651 Ha up to −0.16380 Ha. Near q = 0, Ω_q ≈ ωp − aq² with a = 1/2 − kF²/(6ωp) = 0.3228. At ω = −ωp − s, small q dominates, ω_q → ωp, and ∫₀^∞dq/(s+aq²) = π/(2√(as)), so

Σ_h(−ωp−s) → −ωp/(2√(as))  as s → 0

Quadrature at s = 10⁻⁷ Ha gives 0.9994 of this value. The function F(ω) = ω − E_s − Σc(ω) has F′ = 1 + ∫β/(ω−e)² > 0 below the edge, tends to −∞ as ω → −∞, and tends to +∞ at the edge. It has exactly one zero there, where β = 0, and the weight is Z = 1/F′, between 0 and 1. In the plasmon-pole model the root is thus forced for any strength of Σ_h, because Σ_h diverges at the edge. If Σ_h is scaled by a small λ and D denotes the distance of E_s + Σ_p above the edge, then λωp/(2√(as)) = D at leading order, F′ ≈ D/2s, and both s and Z ≈ 2s/D vanish as λ².

Numerically E_s = −0.30544 + 0.20148 = −0.10396 Ha, and the root satisfies −0.10396 − 0.21230 − 0.02743 = −0.34369 Ha with Z = 0.398. The quasiparticle is at 0.00622 Ha with Z = 0.550, and the continua hold 0.052. The separation is 0.350 Ha = 1.62 ωp = 9.5 eV. The manuscript's arithmetic is correct.

2. Which Hamiltonian the root belongs to

Discretise β into poles e_i with weights c_i². Take the matrix with E_s and the e_i on the diagonal, c_i in the first row and column, and zeros elsewhere. For an eigenvector (u₀, u_i), row i gives u_i = c_i u₀/(ω−e_i). Row 0 then gives ω = E_s + Σc_i²/(ω−e_i), and normalisation gives u₀² = 1/F′. The Dyson equation is therefore the exact eigenproblem of a matrix holding the bare level and states with one plasmon, and nothing else; the hole-branch states have one electron removed and the particle-branch states one electron added, so the matrix mixes the two sectors. The program tests this on 400 poles: the lowest eigenvalue and its weight match the root above. The root is an eigenstate, as the manuscript says, but of this truncated matrix. Sharpness and positive weight follow from the matrix being symmetric and from the eigenvalue lying outside its continuum. They say nothing about the omitted states.

One boson mode shows what those states do. With eigenvalues counted as removal energies ω,

H = −Ω b†b + g(b+b†)

Keeping |0⟩ and |1⟩ gives ω(ω+Ω) = g², with splitting √(Ω²+4g²). If instead G0 is placed at the quasiparticle level, ω measured from it obeys ω + g²/Ω = g²/(ω+Ω); multiplying by ω+Ω leaves ω(ω+Ω+g²/Ω) = 0 and a splitting Ω + g²/Ω. The exact solution follows from b = c + g/Ω: the terms linear in c cancel and the constants −g²/Ω + 2g²/Ω remain, so H = −Ωc†c + g²/Ω. The spacing is Ω. Since c|0⟩ = −(g/Ω)|0⟩, the bare state is a coherent state of c, and level n has weight e^(−α)αⁿ/n! with α = g²/Ω². For Ω = 1 and g² = 0.5 the two truncated splittings are 1.732 and 1.500, and the exact weights at spacing 1 are 0.6065, 0.3033, 0.0758 and 0.0126.

Second-order perturbation theory locates the error. Level |0⟩ shifts by +g²/Ω. Level |1⟩, at −Ω, shifts by g²/(−Ω−0) = −g²/Ω from |0⟩ and by (√2 g)²/(−Ω+2Ω) = +2g²/Ω from |2⟩. The sum +g²/Ω equals the shift of |0⟩, so the gap stays Ω. The truncation drops the second term and widens the gap by 2g²/Ω. The program tests both shifts at g² = 10⁻⁴. The low moments hide this: H²|0⟩ = g²|0⟩ − gΩ|1⟩ + √2 g²|2⟩, and state |2⟩ is orthogonal to |0⟩ and to H|0⟩ = g|1⟩, so it first enters ⟨H⁴⟩ = g⁴ + g²Ω² + 2g⁴. The truncated value is 0.75 and the exact one 1.25. Raising the cutoff from one to two to four bosons moves the extreme level from −1.366 to −2.673 to −5.190, lowers its weight from 0.211 to 0.021 to 0.00007, and brings the first gap from 1.732 to 1.266 to 1.019. The outward-repelled state follows the cutoff.

3. The cumulant

Write g(t) = ∫dω A(ω)e^(−iωt) = exp[−iE_s t + C(t)], with A the full spectral function (the retarded form, both branches of β), and fix C by first order in β about the free level 0. That order is G0ΣG0 = ∫de β/[ω²(ω−e)], and

1/[ω²(ω−e)] = 1/[e²(ω−e)] − 1/(e²ω) − 1/(eω²)

A pole 1/(ω−e) corresponds to e^(−iet), and 1/ω², its e-derivative at e = 0, to −it. Therefore

C(t) = ∫de β(e) [e^(−iet) + iet − 1]/e²

When β vanishes around e = 0, as in the plasmon-pole model, the three terms separate. The linear one moves the quasiparticle to E_c = E_s − ∫β/e = E_s + Σc(0,0), the constant gives exp(−∫β/e²), and expanding the exponential of the first gives

A(ω) = exp(−∫β/e²) Σₙ (1/n!) (β/e²)^(∗n)(ω−E_c)

where ∗n is the n-fold convolution and n = 0 is a delta function. Near the edge β = (ωp²/π)/(ω_q|dΩ/dq|) ≈ ωp/[2π√(a(e+ωp))], which is integrable. Convolutions of an integrable function contain no delta function, so the quasiparticle is the only pole. The satellite does not vanish: the n = 1 term has an inverse-square-root edge at E_c − ωp.

For one mode, the Poisson sum Σₙ e^(−α)(αⁿ/n!) e^(−i(g²/Ω−nΩ)t) equals exp[−ig²t/Ω + α(e^(iΩt)−1)], which is e^C for β = g²δ(e+Ω). Independent modes multiply and their C add, so the cumulant is exact for independent bosons coupled linearly to one level. In that class the plasmaron is provably an artefact.

4. How far the gas is from that class

I model one hole that has emitted plasmons q_i, at removal energy ε(Σq_i) − Σω_{q_i}, with the couplings of Σ_h, bare level 0, no particle branch, and the Pauli limit P(Q) = θ(kF−|Q|) on the total momentum. Its one-plasmon truncation is the unaligned equation ω = Σ_h(ω). Since ε(Σq_i) = Σε(q_i) + Σ_{i<j} q_i·q_j, dropping the cross terms and the Pauli limit, with each q < kF, leaves independent bosons of frequency Ω_q. For four radial modes and up to ten bosons, the integrated absolute difference between Lanczos and cumulant spectra is 1.3×10⁻³ of unit total weight.

The Pauli limit spoils the cancellation in part. Take a flat plasmon energy Ω and G² = Σ_{q<kF} g_q². Among one-plasmon states the second-order effective matrix has −g_q g_q′/Ω from the vacuum. From two-plasmon states it has δ_qq′ Σ_q″ g_q″² P(q+q″)/Ω (emit and reabsorb q″, which may exceed kF) and g_q g_q′ P(q+q′)/Ω (emit q′, absorb q). At leading order the satellite weight enters through the vector g_q/G, so the centroid is the expectation value in it, −Ω − G²/Ω + 2fG²/Ω, with

2fG⁴ = Σ_{q<kF, all q′} g_q² g_q′² P(q+q′) + Σ_{q,q′<kF} g_q² g_q′² P(q+q′)

Subtracting from the quasiparticle at +G²/Ω gives the distance

Ω + 2(1−f)G²/Ω

The unaligned one-plasmon truncation is f = 0 (placing G0 at the quasiparticle level, as in section 2, gives Ω + G²/Ω, the value at f = 1/2), and independent bosons are f = 1. On a grid of 6 directions and 6 radii up to 2kF, f = 0.8947, a value tied to that grid, on which parallel pairs of radii summing to kF are counted as allowed. In the continuum the allowed fraction of directions is (1+c)/2 clipped to [0,1], with c = (kF² − q² − q′²)/(2qq′), and integrating it gives f = 0.839. With Ω = ωp the coefficient is 2 × 0.1053 × 0.03067/0.21651 = 0.0298 Ha, and Lanczos with g² scaled by 10⁻⁴ reproduces it within the tested 0.5 % of the formula.

At full coupling, with recoil and Gaussian broadening 0.0108 Ha, the strongest satellite lies 1.87 ωp below the quasiparticle for one plasmon, and 1.24 ωp for both four and five. The cumulant gives 0.96 ωp. On this grid the share of the excess that remains is (1.243 − 0.962)/(1.868 − 0.962) = 0.31; convergence is shown in the plasmon number only, not in the radii or directions, so the share describes this grid and is not an estimate for the continuum. The weight between 0.5 and 1.6 ωp below the quasiparticle is 0.008 for one plasmon, 0.361 for five and 0.368 in the cumulant. Carrying the flat-Ω formula over heuristically, with the g²/Ω²-weighted mean Ω = 0.899 ωp and Σg²/Ω = 0.1564 Ha in place of G²/Ω, the second-order estimate of the centroid is 0.899 + 2 × 0.1053 × 0.1564/0.21651 = 1.05 ωp, against 1.14 ωp from Lanczos and 0.92 ωp from the cumulant. On this grid the estimate and Lanczos both place the centroid farther out than the cumulant does. The estimate should not be read more closely than that: it is of second order and assumes a flat Ω, while the mean plasmon number is 0.80, and it is sensitive to f, giving 1.13 ωp with the continuum value. On this grid, then, multi-plasmon states remove most of the excess of the unaligned one-plasmon truncation, and the cumulant places the satellite closer to the quasiparticle than Lanczos does. Whether both statements survive a finer grid is not tested. Whether the omitted particle branch changes the remainder is not settled here.

5. Full RPA screening

Here ε = 1 − (4π/q²)χ0, with χ0(q,z) = 2∫d³k/(2π)³ n_k [1/(z−D) − 1/(z+D)] and D = k·q + q²/2; the closed form used is tested against this integral at two imaginary frequencies. Pair excitations have ν ≤ qkF + q²/2, so on the hole branch e = q²/2 − ν ≥ −qkF ≥ −kF² = −2εF = −0.2302 Ha. The plasmon starts at e = −ωp, above this value, and enters the continuum at qc = 0.945 kF. The program asserts that ε(q, ε_q−ω) is real and positive on a grid of q < kF and ω from −6εF to −2.001εF, and that ImΣ is nonzero at −1.9εF. A root is a true pole only below this support. The manuscript must state that condition: a root between −2εF and −ωp would be damped.

For ω ≤ 0 let x = ε_q − ω ≥ 0. One pole of B gives W_c(iξ) = −2νB/(ξ²+ν²), and ∫dξ/(2π) 1/[(ξ²+ν²)(ξ²+x²)] = 1/[2νx(ν+x)], so ∫dξ/(2π) W_c(iξ) x/(x²+ξ²) = −B/(ν+x). This is the particle term. The hole term is B/(ν−x), which exceeds it by B[1/(ν−x) + 1/(ν+x)] = −W_c(x). Thus

Σc(0,ω) = (2/π)∫₀^∞dq ∫dξ/(2π) [1/ε(q,iξ)−1] x/(x²+ξ²) − (2/π)∫₀^kF dq [1/ε(q,x)−1]

At k = kF and ω = εF, x = ε_{k+q} − εF takes both signs, and since x/(x²+ξ²) is odd in x the ξ integral (over the whole real line) gives −sgn(x)B/(ν+|x|), which is both branches with no residue term. The angular average of x/(x²+ξ²) is ln{[(q²/2+qkF)²+ξ²]/[(q²/2−qkF)²+ξ²]}/(4kF q), and this kernel in place of x/(x²+ξ²) yields Σc(kF,εF). With Δ = −0.20619 Ha, E_s = −0.09925 Ha, and the root is −0.09925 − 0.24642 = −0.34567 Ha, below −2εF, with Z = 0.384. The spectral integral over a β broadened by 0.003 Ha, with a further imaginary part of 0.004 Ha added to ω (also used for the Dyson peak below), gives Σc = −0.24487 Ha, which differs from the contour value by 0.63 % of that value. The Dyson quasiparticle peak is at 0.008 Ha, so the separation is 0.354 Ha = 1.63 ωp = 9.6 eV.

In RPA β(0) ≠ 0 (|ImΣ| = 0.0168 Ha on shell), the three terms of C no longer separate, and C(t) is evaluated whole, with a further Gaussian of width 0.005 Ha. The quasiparticle peak is at 0.010 Ha, against the on-shell energy 0.013 Ha. The satellite peak lies 0.211 Ha = 0.97 ωp = 5.7 eV below it, with weight 0.317 between 0.5 and 1.4 ωp, and ∫β/e² over e < −ωp/2 is 0.683. Within ±0.1 ωp of −0.346 Ha the cumulant holds weight 0.017, about 0.04 of Z (a small value that depends partly on the broadening of β), and the program asserts that the largest A in this window is at one of its ends.

6. Recommendation

The claim of a real excitation should be withdrawn, because the pole is the extreme eigenvalue of a one-plasmon truncation and its properties are those of the truncated matrix. The opposite claim also needs its limits. Absence from the cumulant is a proof only for independent bosons; for the hole model with recoil and Pauli limit a coarse grid shows only that the strongest satellite moves from 1.87 to 1.24 ωp below the quasiparticle, and whether that peak is a pole or part of a continuum is not tested; for the exact electron gas nothing above is a theorem. To defend a bound state within this approach, a revised manuscript should at least show a pole whose position and weight converge as states with two, three and more plasmons are admitted.

Values computed for the example and the checks

```
one mode: Omega = 1.0, g^2 = 0.5 (energies in units of Omega)
one mode GW: roots 0.3660 -1.3660, weights 0.7887 0.2113
one mode GW splitting 1.7321, with G0 at the QP level 1.5000
one mode exact levels [ 0.5 -0.5 -1.5 -2.5] weights [0.6065 0.3033 0.0758 0.0126]
fourth moment: GW 0.7500, exact 1.2500
cutoff 1 bosons: extreme level -1.3660, weight 0.21132, first gap 1.7321
cutoff 2 bosons: extreme level -2.6730, weight 0.02135, first gap 1.2663
cutoff 4 bosons: extreme level -5.1900, weight 0.00007, first gap 1.0190
rs = 4.0 bohr, kF = 0.47979 1/bohr, eF = 0.11510 Ha, wp = 0.21651 Ha = 5.891 eV
wp/eF = 1.8810, Sigma_x(0) = -0.30544 Ha, Sigma_x(kF) = -0.15272 Ha
PP: a = 0.32279, edge-law ratio at s = 1e-7 Ha: 0.9994
PP: hole band from -0.21651 to -0.16380 Ha, its weight 0.03067 Ha^2
PP: Delta = -0.20148 Ha, static level Sigma_x(0)-Delta = -0.10396 Ha
PP: at plasmaron Sigma_h = -0.21230 Ha, Sigma_p = -0.02743 Ha
PP: QP 0.00622 Ha, Z = 0.5499; plasmaron -0.34369 Ha, Z = 0.3983
PP: continuum weight 0.0518
PP: separation 0.34991 Ha = 1.616 wp = 9.52 eV
hole model (Gaussian sigma 0.01083 Ha): L1(cumulant - exact, no cross recoil) = 1.3e-03
  cumulant: QP 0.1564 Ha, mean plasmon number 0.8031
  cumulant: peak 0.962 wp below QP; in 0.5-1.6 wp weight 0.368, centroid 0.915 wp
  one plasmon: extreme root -0.3016 Ha, weight 0.2482
  Pauli: G2 = 0.03067 Ha^2, f = 0.8947
  flat shift per unit coupling scale: Lanczos 0.02985 Ha, formula 0.02985 Ha
  mean Omega 0.899 wp, second-order estimate of centroid 1.051 wp
  recoil, max 1 plasmons, 25 states: QP 0.1025 Ha, peak 1.868 wp below QP
    in 0.5-1.6 wp: weight 0.008, centroid 1.350 wp
  recoil, max 4 plasmons, 16688 states: QP 0.1409 Ha, peak 1.242 wp below QP
    in 0.5-1.6 wp: weight 0.366, centroid 1.150 wp
  recoil, max 5 plasmons, 96932 states: QP 0.1410 Ha, peak 1.243 wp below QP
    in 0.5-1.6 wp: weight 0.361, centroid 1.140 wp
  remaining share of the one-plasmon excess (peaks): 0.31
RPA: qc/kF = 0.9454, lower edge of Im Sigma -2eF = -0.23020 Ha
RPA: Delta = -0.20619 Ha, static level = -0.09925 Ha
RPA: plasmaron -0.34567 Ha, Z = 0.3844
RPA: Sigma_c at plasmaron, contour -0.24642 Ha, spectral -0.24487 Ha
RPA: on-shell QP 0.01346 Ha, |Im Sigma| 0.01680 Ha; Dyson QP peak 0.008 Ha
RPA: Dyson separation 0.354 Ha = 1.63 wp = 9.6 eV
RPA cumulant (eta 0.003 Ha, sigma 0.005 Ha): QP peak 0.010 Ha
RPA cumulant: satellite 0.211 Ha = 0.97 wp = 5.7 eV below QP, weight 0.5-1.4 wp 0.317
RPA cumulant: int beta/e^2 for e < -wp/2 = 0.683
RPA cumulant: weight within 0.1 wp of the plasmaron 0.0167, ratio to Z 0.044
```
